# Complex bands from a quadratic eigenproblem and the interband tunnelling branch: test program

```python
# Result under test: the complex bands of H(k) = A0 + A1 k + A2 k^2 at fixed
# energy E are eigenvalues k of a linear pencil of twice the size. The branch
# joining conduction and valence edges is found by continuity of null spaces,
# and gives the interband tunnelling exponent -B/F, B = 2 * integral kappa dE.
# k: wave number along the current (1/angstrom), kappa = Im k, F: force
# (eV/angstrom), E: energy from the valence top (eV). Basis: S,X,Y,Z times spin.
import numpy as np
from scipy import constants as const
from scipy.linalg import eig
from scipy.optimize import brentq

HB2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e20  # hbar^2/2m, eV A^2
GAP, SPLIT, MASS_C = 1.42, 0.34, 0.067       # rough GaAs values at 300 K
G1, G2, G3 = 7.0, 2.1, 2.9                   # rough Luttinger parameters
EPS_R = 13.0                                # rough static permittivity
Z_AXIS = np.array([0.0, 0.0, 1.0])

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
SPIN_ORBIT = np.zeros((8, 8), complex)       # L.sigma on X,Y,Z
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    ang = np.zeros((4, 4), complex)
    ang[b + 1, c + 1], ang[c + 1, b + 1] = -1j, 1j
    SPIN_ORBIT += np.kron(ang, PAULI[a])
P_PROJECTOR = np.kron(np.diag([0, 1, 1, 1]), np.eye(2))


def make_model(remote):
    """Fit the Kane energy so that the conduction mass is MASS_C."""
    ep = (1 / MASS_C - remote) * GAP * (GAP + SPLIT) / (GAP + 2 * SPLIT / 3)
    return dict(gap=GAP, so=SPLIT, ep=ep, a=remote, l=G1 + 4 * G2 - ep / GAP,
                m=G1 - 2 * G2, n=6 * G3 - ep / GAP, s=0.0)


def hamiltonian(kvec, p):
    k2 = np.dot(kvec, kvec)
    h = np.zeros((4, 4), complex)
    h[0, 0] = p['gap'] + HB2 * p['a'] * k2
    coupling = np.sqrt(HB2 * p['ep'])
    for i in range(3):
        h[0, i + 1] = 1j * coupling * kvec[i]
        h[i + 1, 0] = -1j * coupling * kvec[i]
        h[i + 1, i + 1] = -HB2 * (p['l'] * kvec[i]**2
                                  + p['m'] * (k2 - kvec[i]**2))
        h[i + 1, i + 1] += p['s'] * (1, 1, -2)[i]
        for j in range(3):
            if j != i:
                h[i + 1, j + 1] = -HB2 * p['n'] * kvec[i] * kvec[j]
    return np.kron(h, np.eye(2)) + p['so'] / 3 * (SPIN_ORBIT - P_PROJECTOR)


def coefficients(p, direction=Z_AXIS, inplane=np.zeros(3)):
    n = np.array(direction, float) / np.linalg.norm(direction)
    h0 = hamiltonian(inplane, p)
    hp, hm = hamiltonian(inplane + n, p), hamiltonian(inplane - n, p)
    return h0, (hp - hm) / 2, (hp + hm) / 2 - h0


def pencil(A, E):
    one, zero = np.eye(8), np.zeros((8, 8))
    left = np.block([[zero, one], [-(A[0] - E * one), -A[1]]])
    return left, np.block([[one, zero], [zero, A[2]]])


def quadratic(A, E, k):
    return A[0] - E * np.eye(8) + k * A[1] + k**2 * A[2]


def roots(A, E):
    k, vec = eig(*pencil(A, E))
    keep = np.isfinite(k) & (np.abs(k) < 1e3)
    k, c = k[keep], vec[:8, keep]
    return k, c / np.linalg.norm(c, axis=0)


def decaying(A, E):
    k = roots(A, E)[0]
    k = k[k.imag > 1e-7]
    return k[np.argsort(k.imag)]


def track(p, direction=Z_AXIS, n=60):
    """Follow the branch from the conduction edge down to a valence edge."""
    A = coefficients(p, direction)
    edges = np.linalg.eigvalsh(A[0])
    lo, hi = edges[2], edges[6]
    theta = ((np.arange(n) + 0.5) * np.pi / n)[::-1]
    energies = lo + (hi - lo) * (1 - np.cos(theta)) / 2
    weights = (hi - lo) / 2 * np.sin(theta) * np.pi / n
    space, kappa, smallest, spaces = None, [], [], []
    for E in energies:
        k, c = roots(A, E)
        sel = k.imag > 1e-7
        k, c = k[sel], c[:, sel]
        if space is None:
            best = np.argmin(np.abs(k))
        else:
            score = np.sum(np.abs(space.conj().T @ c)**2, axis=0)
            best = np.argmax(score)
            assert score[best] > 0.9
        space = np.linalg.svd(quadratic(A, E, k[best]))[2][-2:].conj().T
        assert abs(k[best].real) < 1e-6
        kappa.append(k[best].imag)
        smallest.append(k.imag.min())
        spaces.append(space)
    return energies, weights, np.array(kappa), np.array(smallest), spaces


def exponent_constant(p, direction=Z_AXIS, n=60):
    _, w, kap, _, _ = track(p, direction, n)
    return 2 * np.sum(w * kap)


def slope(A, E):
    """dk/dE from left and right null spaces of the double root."""
    k = decaying(A, E)[0]
    u, _, vh = np.linalg.svd(quadratic(A, E, k))
    L, R = u[:, -2:], vh[-2:].conj().T
    mat = np.linalg.solve(L.conj().T @ (2 * k * A[2] + A[1]) @ R,
                          L.conj().T @ R)
    return np.trace(mat) / 2


def field_transfer(p, forces, kmax=3.0, n=2**15):
    """Conduction-to-valence probability from i F dpsi/dk = H(k) psi."""
    A = coefficients(p)
    dk = 2 * kmax / n
    k = (-kmax + (np.arange(n) + 0.5) * dk)[:, None, None]
    w, v = np.linalg.eigh(A[0] + k * A[1] + k**2 * A[2])
    vdag = v.conj().transpose(0, 2, 1)
    start = np.linalg.eigh(A[0] - kmax * A[1] + kmax**2 * A[2])[1][:, 6:]
    final = np.linalg.eigh(A[0] + kmax * A[1] + kmax**2 * A[2])[1][:, :6]
    out = []
    for force in forces:
        U = (v * np.exp(-1j * w * dk / force)[:, None, :]) @ vdag
        while len(U) > 1:
            U = U[1::2] @ U[0::2]
        out.append(np.sum(np.abs(final.conj().T @ U[0] @ start)**2) / 2)
    return np.array(out)


def inplane_growth(p, E, q):
    """Rise of kappa^2 per squared in-plane wave number q, and the root."""
    side = decaying(coefficients(p, Z_AXIS, np.array([q, 0.0, 0.0])), E)[0]
    straight = decaying(coefficients(p), E)[0]
    assert abs(side.real) < 1e-6
    return (side.imag**2 - straight.imag**2) / q**2, side


base = make_model(1.0)
A = coefficients(base)

# Linearization: determinant identity, real bands recovered, conjugate pairs.
tilted = coefficients(base, Z_AXIS, np.array([0.03, 0.02, 0.0]))
left, right = pencil(tilted, 0.6)
for k in (0.3 + 0.2j, -0.7 + 0.5j):
    d1 = np.linalg.det(left - k * right)
    d2 = np.linalg.det(quadratic(tilted, 0.6, k))
    assert abs(d1 / d2 - 1) < 1e-9
for E in np.linalg.eigvalsh(hamiltonian(np.array([0.03, 0.02, 0.11]), base)):
    assert np.min(np.abs(roots(tilted, E)[0] - 0.11)) < 1e-7
ks = roots(tilted, 0.6)[0]
assert len(ks) == 16
assert max(np.min(np.abs(ks - k.conj())) for k in ks) < 1e-7

# Singular quadratic coefficient: Kane limit against its closed dispersion.
kane = coefficients(dict(base, a=0.0, l=0.0, m=0.0, n=0.0))
for E in (0.2, 0.7, 1.2):
    exact = np.sqrt(E * (GAP - E) * (E + SPLIT)
                    / (HB2 * base['ep'] * (E + 2 * SPLIT / 3)))
    assert abs(decaying(kane, E)[0].imag / exact - 1) < 1e-6

# Edge masses of the connecting branch.
d = 1e-4
mass_lh = HB2 * decaying(A, d)[0].imag**2 / d
mass_el = HB2 * decaying(A, GAP - d)[0].imag**2 / d
assert abs(mass_lh * (G1 + 2 * G2) - 1) < 0.01
assert abs(mass_el / MASS_C - 1) < 0.01

# Tracked branch, its slope and its branch point.
energies, weights, kappa, smallest, _ = track(base)
assert np.allclose(kappa, smallest, rtol=1e-7)
fd = (decaying(A, 0.401)[0] - decaying(A, 0.399)[0]) / 0.002
assert abs(slope(A, 0.4) / fd - 1) < 1e-4
E_branch = brentq(lambda E: slope(A, E).imag, 0.3, 1.1)
kappa_branch = decaying(A, E_branch)[0].imag


def continued(kap):
    return np.linalg.eigvals(A[0] + 1j * kap * A[1] - kap**2 * A[2])


low, high = 0.01, 0.15
assert np.max(np.abs(continued(low).imag)) < 1e-5
assert np.max(np.abs(continued(high).imag)) > 1e-5
for _ in range(45):
    mid = (low + high) / 2
    if np.max(np.abs(continued(mid).imag)) > 1e-5:
        high = mid
    else:
        low = mid
assert abs(low / kappa_branch - 1) < 1e-6

# Exponent from the energy integral and from the continued band separation.
B = 2 * np.sum(weights * kappa)
x, wx = np.polynomial.legendre.leggauss(40)
phi, wphi = (x + 1) * np.pi / 4, wx * np.pi / 4
B_sep = 0.0
for f, wf in zip(phi, wphi):
    e = np.sort(continued(kappa_branch * np.sin(f)).real)
    B_sep += 2 * wf * kappa_branch * np.cos(f) * (e[-1] - e[-3])
assert abs(B_sep / B - 1) < 1e-5
reduced = 1 / (1 / MASS_C + G1 + 2 * G2)
B_two = np.pi / 2 * np.sqrt(reduced * GAP**3 / (2 * HB2))
assert abs(B_two / B - 1) < 0.15

# Full uniform-field evolution against the semiclassical exponent.
fields = np.array([1.5, 2.0, 3.0])           # MV/cm
forces = fields / 100                        # eV/angstrom
force = forces[1]
full = field_transfer(base, forces)
ratio = -np.log(full) * forces / B
assert np.all(np.abs(ratio - 1) < 0.12)
no_so = dict(base, so=0.0)
B_no_so = exponent_constant(no_so)
ratio_no_so = -np.log(field_transfer(no_so, [force])[0]) * force / B_no_so
assert abs(ratio_no_so - 1) < 0.03

# Heavy hole on top: smallest kappa is not the connecting branch.
strained = dict(base, s=0.05)
Es, _, ks_t, ks_min, spaces = track(strained, n=120)
edges = np.linalg.eigvalsh(coefficients(strained)[0])
hh = np.array([np.kron([0, 1, 1j, 0], [1, 0]),
               np.kron([0, 1, -1j, 0], [0, 1])]) / np.sqrt(2)
hh_weight = max(np.sum(np.abs(hh.conj() @ s)**2) for s in spaces)
assert hh_weight < 1e-8
assert ks_t[-1] < 0.01
near = np.where(Es > edges[4])[0][-1]
assert ks_min[near] < 0.8 * ks_t[near]

# Spurious real root when remote coefficients have equal sign.
other = make_model(0.2)
k_bad = roots(coefficients(other), GAP / 2)[0]
spurious = np.abs(k_bad[(np.abs(k_bad.imag) < 1e-6)].real)
k_good = roots(A, GAP / 2)[0]
assert len(spurious) > 0 and spurious.min() > 1
assert np.min(np.abs(k_good.imag)) > 1e-3
assert base['a'] * -base['l'] < 0 < other['a'] * -other['l']

# In-plane wave number: unit growth of kappa^2 only without valence warping.
# The warped root is checked by solving for the in-plane component instead.
kt = 0.01
growth, k_side = inplane_growth(base, GAP / 2, kt)
round_model = dict(base, n=base['l'] - base['m'])
growth_round, _ = inplane_growth(round_model, GAP / 2, kt)
assert abs(growth_round - 1) < 1e-5
crossed = coefficients(base, [1, 0, 0], k_side * Z_AXIS)
assert np.min(np.abs(roots(crossed, GAP / 2)[0] - kt)) < 1e-6

# Sizes of neglected effects for the diode of the example.
width = 100.0                                # intrinsic layer, angstrom
heating, gap_rate = 50.0, 0.45e-3            # K, rough eV/K
B_hot = exponent_constant(dict(base, gap=GAP - heating * gap_rate))
B_110 = exponent_constant(base, [1, 1, 0])
B_111 = exponent_constant(base, [1, 1, 1])
B_other = exponent_constant(other)
kt_width = np.sqrt(force / (growth * np.sum(weights / kappa)))
background = 1e17                            # cm^-3
dF = (const.e * background * 1e6 * width * 1e-10
      / (EPS_R * const.epsilon_0)) / 1e8     # MV/cm
window = force * width - GAP
assert 0 < window < GAP

print(f"Gap, spin-orbit splitting: {GAP}, {SPLIT} eV")
print(f"Electron mass: {MASS_C} m0; Luttinger: {G1}, {G2}, {G3}")
print(f"Kane energy from electron mass: {base['ep']:.3f} eV")
print(f"Remote conduction coefficient: {base['a']:.2f} (1/m0)")
print(f"Remote longitudinal valence coefficient: {-base['l']:.3f} (1/m0)")
print(f"Number of roots, eight bands: {len(ks)}")
print(f"Edge masses from kappa: LH {mass_lh:.4f}, electron {mass_el:.4f} m0")
for E in (0.1, 0.4, 0.71, 1.0, 1.3):
    kk = decaying(A, E).imag
    print(f"E={E:.2f} eV: kappa loop {kk[0]:.5f}, next {kk[2]:.5f} 1/A")
allk = decaying(A, GAP / 2).imag[::2]
print("Midgap distinct kappa (1/A):", " ".join(f"{q:.4f}" for q in allk))
print(f"Branch point: E {E_branch:.4f} eV, kappa {kappa_branch:.5f} 1/A")
print(f"Branch point from merging eigenvalues: {low:.5f} 1/A")
print(f"Shortest amplitude decay length: {1 / kappa_branch:.2f} A"
      f" = {0.1 / kappa_branch:.3f} nm")
print(f"B from energy integral: {B:.5f} eV/A = {100 * B:.2f} MV/cm")
print(f"B from band separation: {B_sep:.5f} eV/A")
print(f"B from two-band closed form: {B_two:.5f} eV/A")
print(f"Field: {fields[1]:.1f} MV/cm; tunnel length {GAP / force:.1f} A")
print(f"Exponent B/F: {B / force:.3f}; exp(-B/F): {np.exp(-B / force):.3e}")
for f, q, r in zip(fields, full, ratio):
    print(f"Full evolution {f:.1f} MV/cm: P {q:.3e}, -ln P/(B/F) {r:.4f}")
print(f"Same ratio without spin-orbit, 2 MV/cm: {ratio_no_so:.4f}")
print(f"B without spin-orbit splitting: {B_no_so:.5f} eV/A")
print(f"Split case edges: LH {edges[2]:.4f}, HH {edges[4]:.4f} eV")
print(f"Split case at E={Es[near]:.4f} eV: tracked {ks_t[near]:.5f},"
      f" smallest {ks_min[near]:.5f} 1/A")
print(f"Largest heavy-hole weight on tracked branch: {hh_weight:.1e}")
print(f"Spurious real k, remote coefficient 0.2: {spurious.min():.2f} 1/A")
print(f"Its longitudinal valence coefficient: {-other['l']:.3f} (1/m0)")
print(f"B with remote coefficient 0.2: {B_other:.5f} eV/A")
print(f"Heating {heating:.0f} K: gap falls {heating * gap_rate:.4f} eV,"
      f" P times {np.exp((B - B_hot) / force):.3f}")
print(f"B along [110], [111]: {B_110:.5f}, {B_111:.5f} eV/A")
print(f"Midgap growth of kappa^2 per in-plane k^2: {growth:.3f}")
print(f"Same growth without valence warping: {growth_round:.5f}")
print(f"In-plane k that lowers P by e (estimate): {kt_width:.4f} 1/A")
print(f"Intrinsic layer: {width:.0f} A; voltage across it"
      f" {force * width:.2f} V")
print(f"Energy window: {window:.2f} eV, below the ionization minimum (gap)")
print(f"Background doping {background:.0e} cm^-3, permittivity {EPS_R}:")
print(f"  field variation across layer {dF:.4f} MV/cm,"
      f" exponent shift {B / force * dF / fields[1]:.3f}")
print("success")
```

Output:

```
Gap, spin-orbit splitting: 1.42, 0.34 eV
Electron mass: 0.067 m0; Luttinger: 7.0, 2.1, 2.9
Kane energy from electron mass: 21.135 eV
Remote conduction coefficient: 1.00 (1/m0)
Remote longitudinal valence coefficient: -0.516 (1/m0)
Number of roots, eight bands: 16
Edge masses from kappa: LH 0.0893, electron 0.0670 m0
E=0.10 eV: kappa loop 0.04515, next 0.09682 1/A
E=0.40 eV: kappa loop 0.07526, next 0.19364 1/A
E=0.71 eV: kappa loop 0.08147, next 0.25798 1/A
E=1.00 eV: kappa loop 0.07323, next 0.30617 1/A
E=1.30 eV: kappa loop 0.04412, next 0.34909 1/A
Midgap distinct kappa (1/A): 0.0815 0.2580 0.2965 3.3682
Branch point: E 0.6760 eV, kappa 0.08156 1/A
Branch point from merging eigenvalues: 0.08156 1/A
Shortest amplitude decay length: 12.26 A = 1.226 nm
B from energy integral: 0.18325 eV/A = 18.32 MV/cm
B from band separation: 0.18325 eV/A
B from two-band closed form: 0.18838 eV/A
Field: 2.0 MV/cm; tunnel length 71.0 A
Exponent B/F: 9.162; exp(-B/F): 1.049e-04
Full evolution 1.5 MV/cm: P 4.577e-06, -ln P/(B/F) 1.0064
Full evolution 2.0 MV/cm: P 9.642e-05, -ln P/(B/F) 1.0092
Full evolution 3.0 MV/cm: P 2.013e-03, -ln P/(B/F) 1.0163
Same ratio without spin-orbit, 2 MV/cm: 1.0001
B without spin-orbit splitting: 0.17219 eV/A
Split case edges: LH -0.0337, HH 0.0500 eV
Split case at E=0.0590 eV: tracked 0.04934, smallest 0.02904 1/A
Largest heavy-hole weight on tracked branch: 1.6e-28
Spurious real k, remote coefficient 0.2: 9.29 1/A
Its longitudinal valence coefficient: 0.339 (1/m0)
B with remote coefficient 0.2: 0.18330 eV/A
Heating 50 K: gap falls 0.0225 eV, P times 1.322
B along [110], [111]: 0.17707, 0.17519 eV/A
Midgap growth of kappa^2 per in-plane k^2: 1.320
Same growth without valence warping: 1.00000
In-plane k that lowers P by e (estimate): 0.0237 1/A
Intrinsic layer: 100 A; voltage across it 2.00 V
Energy window: 0.58 eV, below the ionization minimum (gap)
Background doping 1e+17 cm^-3, permittivity 13.0:
  field variation across layer 0.0139 MV/cm, exponent shift 0.064
success
```
